# How shot noise answers a change in a short semiconductor layer

**Question.** An undoped semiconductor layer lies between two electron-supplying contacts. Its length $L$ is below the Debye length, and its Fano factor is 1. What happens to the Fano factor if the scattering time, bias, length, temperature or momentum-space dimension is changed?

## Model and conventions

Electrons have charge $-e$ and mass $m$, and they are nondegenerate. They scatter elastically with a constant time $\tau$, the mean free path is much shorter than $L$, and $\mu=e\tau/m$. The number of momentum components is $d$, with $d=3$ unless stated otherwise. Charge and potential vary along $x$ alone.

The source is at $x=0$ with $\phi=0$, and the drain is at $x=L$ with $\phi=V>0$. An electron of total energy $E$ has kinetic energy $\varepsilon=E+e\phi(x)$. Current $I$ counts as positive when electrons move from source to drain. With $P$ the one-sided low-frequency noise power, $F=P/(2eI)$, so $F$ includes thermal noise.

The assumed model values are $L=$ 100 nm, $V=$ 1 V, $T=$ 300 K, relative permittivity 12 and contact density $n_c=$ 10¹⁴ cm⁻³. With $\epsilon$ the permittivity,
$$\lambda_D=\sqrt{\frac{\epsilon k_BT}{e^2n_c}}=\text{414 nm}.$$
A uniform density $n_c$ between fixed end potentials shifts the mid-layer potential by $en_cL^2/(8\epsilon)$, here 0.00729 of $k_BT/e$. For the starting case, treat $\phi(x)$ as fixed.

## The starting case: why $F=1$

Elastic scattering conserves the current at each $E$. With density of states $\nu$, diffusivity $D=2\varepsilon\tau/(md)$ and $\sigma=e^2\nu D$,
$$i=-\frac{A\sigma}{e}\frac{\partial f}{\partial x}+\delta J .$$
Here $A$ is the area and $f$ the occupation. The nondegenerate Boltzmann–Langevin source $\delta J$ has spectral density $4\sigma fA\,\delta(x-x')$.

Divide by $\sigma$ and integrate, with $U=\int_0^L dx/\sigma$. The contact occupations $f_S$ and $f_D$ do not fluctuate, and the mean $f$ is linear in $\int_0^x dx'/\sigma$. Hence
$$i=\frac{A(f_S-f_D)}{eU},\qquad P_E=\frac{4}{U^2}\int_0^L\frac{Af}{\sigma}\,dx=\frac{2(f_S+f_D)A}{U}.$$
Since $f_D=f_Se^{-eV/k_BT}$, every energy that connects the contacts gives the same ratio:
$$F=\coth\frac{eV}{2k_BT}.$$
The starting case gives $F=$ 1.00.

## Change 1: halve the scattering time

**Stop and predict.** More collisions mean less current. Do they also smooth the noise?

*Reasoning.* Halving $\tau$ halves $\sigma$ at every energy and position, so signal and noise power shrink together.

*Calculation.* $U$ doubles, while $i$ and $P_E$ both halve. The current falls by half, and the change in $F$ is zero.

## Change 2: lower the bias to 50 mV

**Stop and predict.** Does $F$ fall with the current?

*Reasoning.* Electrons from the drain subtract from the net current but add to the noise. Lower bias lets more of them cross, so $F$ must rise.

*Calculation.* The hyperbolic cotangent gives $F=$ 1.34, a rise of 0.338.

## Change 3: double the length

Now let the electrons' own charge act to first order, for $d=3$ and $eV\gg k_BT$.

**Stop and predict.** An extra electron in the layer repels others. Does this raise or lower $F$?

*Reasoning.* Its charge weakens the field at the source and reduces the following current. A surplus is partly cancelled, so $F$ drops below 1. A longer layer holds more charge for longer, so the drop grows.

*Calculation.* In the uniform field, $\sigma\propto\varepsilon^{3/2}$ makes $f$ linear in $\varepsilon^{-1/2}$. Summing $\nu f$ over energy gives, in the limit $k_BT/eV\to0$,
$$n(x)=n_c\left(1-\sqrt{x/L}\right).$$
In this limit $U$ comes from the region near the source where $e\phi$ is comparable with $k_BT$. Thus $I\propto\phi'(0)$, and electrons found beyond that region reach the drain.

By Poisson's equation with fixed end potentials, an electron at $x$ changes the source field by $-(e/\epsilon A)(1-x/L)$. Crossing electrons enter at rate $I/e$, so the mean time integral of $(1-x/L)$ for one of them is $(eA/I)\int_0^L(1-x/L)\,n\,dx$. Each therefore removes from the others the mean charge
$$e\,\frac{eL}{\epsilon V}\int_0^L\left(1-\frac xL\right)n\,dx=\frac{7}{30}\,e\eta,\qquad
\eta=\frac{en_cL^2}{\epsilon V}=\frac{L^2}{\lambda_D^2}\frac{k_BT}{eV}.$$
This correlation enters the variance twice:
$$F=1-\frac{7}{15}\eta+O(\eta^2).$$
The first-order deficit $1-F$ is 7.04 × 10⁻⁴ at the original length. Since $\eta\propto L^2$, doubling $L$ quadruples it, to 0.00281. The doubled length is still below $\lambda_D$.

## Change 4: cool the layer to 150 K

Hold $n_c$, $L$ and $V$ fixed.

**Stop and predict.** Cooling shortens the Debye length. Does $F$ move away from 1?

*Reasoning.* The tempting answer is yes, because $L/\lambda_D$ rises. But the feedback compares the space-charge field with the applied field, and neither contains $T$.

*Calculation.* $L/\lambda_D$ rises from 0.242 to 0.342, while $\eta$ stays at 0.00151. To the order found in Change 3, $F$ does not change.

## Change 5: lengthen the layer without bound

Keep scattering elastic, take $k_BT/eV\to0$, and then let $\eta\to\infty$.

**Stop and predict.** Does the feedback remove all the noise?

*Reasoning.* The source current is proportional to $n_c\phi'(0)$, so a finite scaled current requires $\phi'(0)\to0$. The layer's charge then controls injection, and $F$ falls. Random scattering inside the layer still supplies noise, so $F$ stays above zero.

*Calculation of the mean state.* Injected electrons now have $\varepsilon=e\phi$, hence $D=2\mu\phi/d$. Because $d(\nu D)/d\varepsilon=\nu\tau/m$, the particle flux is $\mu n\phi'-(Dn)'$. Insert $n=\epsilon\phi''/e$ and integrate from the source:
$$(\phi')^2-\frac4d\,\phi\phi''=2cx,\qquad c=\frac{I}{\epsilon\mu A}.$$
The absorbing drain requires $\phi''(L)=0$.

*Calculation of the fluctuation.* For $u=\delta\phi$,
$$\phi'u'-\frac2d(\phi u''+\phi''u)=h,\qquad h=\frac1{\epsilon\mu A}\int_0^x(\delta I-\delta J)\,dx'.$$
Here $\delta J$ is summed over energy. Two solutions follow from the mean equation: $\chi=\tfrac32\phi-x\phi'$ has $h=0$, and $u=\phi'$ has $h=c$. For any $u$,
$$\left[\phi^{-d/2}(\chi u'-\chi'u)\right]'=-\frac d2\,\phi^{-d/2-1}\chi h .$$
Fixed voltage and the absorbing drain give $u(L)=u''(L)=0$, hence $u'(L)=h(L)/\phi'(L)$. Integrate the identity over the layer, keeping the field finite at the source. The solution $u=\phi'$ supplies the remaining integral of $\phi^{-d/2-1}\chi$. The result is
$$\delta I=\frac1L\int_0^L w\,\delta J\,dx,\qquad
w=3-\frac{\phi'(L)\,\phi(L)^{d/2-1}}{c\,\phi^{d/2}}\left[(\phi')^2-3\phi\phi''\right].$$
The source now has spectral density $4e^2DnA\,\delta(x-x')$, so
$$F=\frac1{cL^2}\int_0^L w^2\left[(\phi')^2-2cx\right]dx .$$

*Calculation of the number.* Rescaling $\phi$ and $x$ leaves $F$ unchanged. Set $s=x/L$ and expand
$$\phi\propto y=s^{3/2}\sum_{k=0}^{7}a_kz^k,\qquad z=z_1s^r,\qquad a_0=1,\quad a_1=-1 .$$
Here $q=r+\tfrac32$ is the larger root of $q^2-(1+\tfrac{3d}{4})q+\tfrac34=0$; the smaller root would give an infinite source field. In these units $c=\tfrac98-\tfrac{3}{2d}$. With $p_k=\tfrac32+rk$, the other coefficients follow for $k\ge2$ from
$$\sum_{i=0}^{k}a_ia_{k-i}\left\{p_ip_{k-i}-\frac2d\left[p_i(p_i-1)+p_{k-i}(p_{k-i}-1)\right]\right\}=0,$$
and $y''(1)=0$ fixes $z_1$. For $d=3$ this gives $F=$ 0.310, a fall of 0.690 from the starting value.

## Change 6: replace $d=3$ by $d=2$

**Stop and predict.** Answer separately for the starting case and for the space-charge limit.

*Reasoning.* With fixed potential, $d$ enters through $\sigma$, which cancels from $F$. In the space-charge limit, $D=2\mu\phi/d$ is larger for $d=2$ at the same potential. Stronger diffusion means a stronger random source, which suggests a higher $F$. The weight $w$ also changes, so the calculation must confirm the sign.

*Calculation.* At fixed potential, $F$ remains 1.00. In the space-charge limit it rises from 0.310 to 0.444. Both limiting values lie below $1/d$.

## Check your predictions

| Change | Response of $F$ | Size |
|---|---|---|
| Halve $\tau$, fixed potential | none | 0 |
| Lower bias to 50 mV, fixed potential | up | 0.338 |
| Double $L$, first order in $\eta$ | down | 0.00211 |
| Cool at fixed $n_c$, first order in $\eta$ | none | 0 |
| Take $\eta\to\infty$, $d=3$ | down | 0.690 |
| Go from $d=3$ to $d=2$, fixed potential | none | 0 |
| Go from $d=3$ to $d=2$, space-charge limit | up | 0.134 |

**One last prediction.** Double the bias while $eV\gg k_BT$. In the short layer, $\eta$ halves, so the first-order deficit falls from 7.04 × 10⁻⁴ to 3.52 × 10⁻⁴. In the space-charge limit, $\phi$ doubles everywhere and $c\propto V^2$, so the current rises fourfold while $F$ stays the same.